Wall taper from accumulated passivation failure

A trench is etched into silicon by repeated cycles. Each cycle deposits a protective film and then etches the floor downward. If the film on the walls is used up before the etch step ends, every wall already present loses some silicon. The upper walls have lived through more cycles than the lower ones, so they have lost more. The derivation below turns this count into a wall profile and an angle.

1. Coordinates and premises

Let z be the depth below the original silicon surface, positive downward. Consider one of the two long walls of a trench and let x be the horizontal distance from the mask edge into the silicon, so that x = 0 lies directly below the mask edge and x > 0 lies under the mask. The mask opening has width w. The etch runs for N cycles, with N at least 2, and the final depth is H.

The premises are these.

(a) The mask edge does not move. The directional part of the etch travels vertically, and in each cycle it lowers the floor below the opening by the same amount p. Hence H = Np.

(b) Cycle k creates a fresh vertical wall segment between the depths (k − 1)p and kp. At the end of cycle k this segment stands at x = 0.

(c) In each later cycle every segment already formed is displaced horizontally into the silicon by the same thickness u, whatever its depth. Here u ≥ 0 is the loss of one wall, measured horizontally.

These premises fit together. Unequal displacements of neighbouring segments leave small horizontal ledges between them. The ledges lie at x ≥ 0, under the mask, so the vertical etch does not strike them. A horizontal displacement leaves a horizontal face in its own plane, so premise (c) does not lower them either. Each ledge therefore stays at the depth at which it was formed.

2. How a failing film produces the loss u

Let the deposition step put a film of thickness d on every existing wall. During the following etch step, of duration t, the film is removed laterally at the constant rate r. Once bare, the silicon wall recedes at the constant rate s.

The film is gone after the time d/r. If d < rt, the wall is bare for the remaining time t − d/r, and the silicon lost in that cycle is

u = s(t − d/r).

No film is left at the end of such a cycle. The next deposition again starts on bare silicon, and the next cycle removes the same u. This is the constant loss required by premise (c).

If d ≥ rt, the silicon is not reached and u = 0. The film left over, d − rt, is zero or positive and adds to the next deposit. The next etch step then meets a film at least as thick as d, so the loss is again zero. By induction it remains zero in all later cycles.

The accumulation in the wall profile thus comes from repeated loss of silicon, with no film carried from one cycle to the next.

3. Recession of one wall segment

Let x_k(n) be the position of segment k at the end of cycle n, with n ≥ k. Premises (b) and (c) give

x_k(k) = 0,
x_k(n + 1) = x_k(n) + u.

Adding the displacement over the cycles k + 1 to N gives

x_k(N) = Σ u, summed over j = k + 1, ..., N,
x_k(N) = (N − k)u.

The cycle that forms the segment is not counted, because the segment's position is referred to the end of that cycle.

The lower edge of segment k lies at z_k = kp. Since H = Np,

N − k = (H − z_k)/p.

Substitution gives the recession at the lower edge of each segment:

x(z_k) = u(H − z_k)/p.   (1)

At the floor, z_N = H and the recession is zero. At smaller depth it is larger, in proportion to the height above the floor.

4. From the steps to the angle

Each segment is itself vertical, so the profile is a staircase. For a depth z with (k − 1)p < z ≤ kp, the quantity (H − z)/p is at least N − k and less than N − k + 1. Its integer part is therefore N − k, and the whole staircase is

x(z) = u floor((H − z)/p),  0 < z ≤ H,   (2)

where floor denotes the largest integer not exceeding its argument. A number exceeds its integer part by less than 1, so

u(H − z)/p − u < x(z) ≤ u(H − z)/p.

The straight line

X(z) = u(H − z)/p   (3)

passes through all lower edges and differs from the staircase by less than one cycle's loss u at every depth.

To find the lean, take two successive lower edges. Going down by p changes the recession by

x(z_k + p) − x(z_k) = (N − k − 1)u − (N − k)u = −u.

The line joining them has a vertical leg p and a horizontal leg u. With θ the angle between this line and the vertical,

tan θ = u/p,
θ = arctan(u/p).   (4)

The same slope follows from the midpoints of the segments. At z = (k − 1/2)p the recession is (N − k)u = u(H − z)/p − u/2, which is line (3) moved sideways by u/2. The choice of edges or midpoints changes the offset and leaves the angle alone.

If p and u are made smaller together, with H and u/p held fixed, the difference between staircase and line tends to zero because it is smaller than u. The profile then tends to the plane wall (3), with the angle (4).

The angle does not contain N or H. Each further cycle makes the trench deeper by p and the recession of the uppermost segment larger by u, and the lean stays as it was.

5. Width of the trench and of the silicon between trenches

The opposite wall obeys the same premises. Both walls recede away from the centre, so the trench width at the lower edge of segment k is

W(z_k) = w + 2u(H − z_k)/p.   (5)

For u > 0 the width decreases with depth. It equals w at the floor and w + 2(N − 1)u in the uppermost segment. The trench is wider at the top, and its two walls enclose the angle 2θ.

Let a neighbouring identical trench be separated from the first by a mask line of width b. The silicon rib below that line loses thickness from both sides. At segment k its thickness is

b − 2(N − k)u.

It is thinnest in the uppermost segment. The profile derived here therefore requires

b > 2(N − 1)u,

so that the rib still exists at the end of the etch.

The area removed from the two walls provides a check on the count. Adding the final recessions segment by segment gives

A = 2 Σ p(N − k)u, summed over k = 1, ..., N,
A = upN(N − 1).   (6)

The same area can be counted cycle by cycle. At the start of cycle n each wall has height (n − 1)p, and cycle n removes the thickness u over that height. The two walls together lose 2u(n − 1)p. The sum over n from 1 to N is again upN(N − 1). Both ways of counting agree.

6. Loss and advance that vary between cycles

Now let cycle j advance the floor by p_j > 0 and displace each older wall segment by u_j, still independently of depth. The argument of Section 3 gives

z_k = Σ p_i, summed over i = 1, ..., k,
x(z_k) = Σ u_j, summed over j = k + 1, ..., N.

Between the lower edges of segments k and k + 1 the depth increases by p_(k+1). The two recessions differ by the single term u_(k+1). The local lean is therefore

tan θ_(k+1) = u_(k+1)/p_(k+1).   (7)

Every cycle after the first writes its own ratio of loss to advance into the wall at the depth where the floor then moves. Later losses displace that part of the wall as a whole and do not turn it. Two consequences follow.

First, if u_j is constant while p_j falls as the trench deepens, the lean increases with depth. A straight wall needs a constant ratio u_j/p_j.

Second, suppose that the floor stops after cycle N and that M further cycles remove u from every segment, including the lowest. The recession becomes

x(z_k) = u(H − z_k)/p + Mu.

The trench is then wider by 2Mu at all depths, while θ is unchanged.

7. Loss measured perpendicular to the wall

The loss in equation (4) is horizontal. A different premise is that a plane, leaning wall loses the thickness q perpendicular to its own surface in each cycle. Let its angle θ remain constant and let its foot stay below the mask edge as the floor descends.

The wall is x = (H − z)tan θ. When H increases by p, the wall at fixed z moves horizontally by p tan θ. Two parallel planes separated horizontally by this distance have the perpendicular separation p tan θ cos θ. Equating it to q gives

q = p sin θ,
θ = arcsin(q/p),  0 ≤ q < p.   (8)

The corresponding horizontal loss is u = q/cos θ, and inserting it in tan θ = u/p returns equation (8). The two formulas describe the same geometry with two definitions of thickness.

If one and the same number is used for u and for q, the two angles differ. With ε the ratio of that number to p, the difference obeys

[arcsin ε − arctan ε]/ε³ → 1/2 as ε → 0.

The leading difference in angle, in radians, is thus ε³/2.

8. Use of the taper in a mould

Let the mask be removed and the trench be filled by a rigid part that copies the plane wall (3). The part is lifted vertically by a distance h. A point of its side that began at depth z now lies at z − h, where z ≥ h. Its horizontal position is still u(H − z)/p, while the mould wall at its new depth stands at u(H − z + h)/p. The horizontal gap on each side is

g = u(H − z + h)/p − u(H − z)/p = uh/p = h tan θ.   (9)

It is the same at all depths still inside the mould. The perpendicular gap is g cos θ = h sin θ. For u > 0 the part loses contact with both walls as soon as it is lifted.

The staircase also permits the lift. The function in equation (2) does not increase with depth, so each point of the part moves to a depth where the mould is at least as wide. After a lift h ≥ p the argument of the integer part has grown by at least 1, and the horizontal gap is at least u on each side.

To obtain a chosen angle θ with p and t held fixed, equation (4) requires u = p tan θ. The film model of Section 2 then gives the deposit

d = r(t − p tan θ/s),  0 < p tan θ ≤ st.   (10)

A thinner deposit leaves the wall bare for longer and produces a larger lean.

9. Numerical illustration: a tapered silicon mould

A silicon mould is etched with a deliberate horizontal loss u = 10 nm per wall and cycle and a floor advance p = 300 nm per cycle. The process runs for N = 100 cycles through a mask opening of w = 20 µm. The mask line between neighbouring trenches has the width b = 10 µm. All these values are given conditions of the exercise.

The final depth is H = Np = 30 µm. Equation (4) gives

tan θ = 0.03333,
θ = 1.9092°.

The walls enclose the angle 2θ = 3.82°. Measured from the horizontal wafer surface, each wall stands at 88.09°.

Equations (1) and (5) give the profile at the lower edges of selected segments:

k = 1: depth 0.300 µm, recession 990 nm, trench width 21.98 µm.
k = 25: depth 7.50 µm, recession 750 nm, trench width 21.50 µm.
k = 50: depth 15 µm, recession 500 nm, trench width 21.00 µm.
k = 75: depth 22.5 µm, recession 250 nm, trench width 20.50 µm.
k = N: depth 30 µm, recession 0, trench width 20.00 µm.

The rib between two trenches keeps a thickness of 8.02 µm in its uppermost segment, so the condition of Section 5 is met. The two walls of one trench have together lost a cross-sectional area of 29.7 µm², from equation (6).

If the stated loss were instead measured perpendicular to the wall, equation (8) would give 1.9102°. This is larger than the angle from equation (4) by 0.0011°.

When a rigid part cast in the mould is lifted by a given 3 µm, equation (9) gives a horizontal gap of 100 nm on each side. The loss of 10 nm per 300 nm cycle thus produces a trench that widens toward the top, with walls leaning by 1.91° from the vertical.